# Mullins' coefficient for surface diffusion and the smoothing of a thin film: verification in Python

```python
# Result under test: Mullins' surface-diffusion coefficient
#     B = D * gamma * Omega^2 * nu / (k_B * T)
# D: surface diffusivity averaged over all surface atoms, gamma: surface energy,
# Omega: atomic volume, nu: surface atoms per area, T: temperature.
# Small ripples of wavenumber q then decay at the rate B*q^4.
# Numerical check: a column model that gets the chemical potential mu from
# the surface length and conserves atoms. It assumes the same flux law as B,
# current = -D*nu/(k_B*T) * gradient of mu, so it tests the curvature term,
# the prefactor and the q^4 law, but not the flux law.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

kB = const.k
eV = const.e
nm = 1e-9


def mullins(D, gamma, Omega, nu, T, boltzmann=kB):
    return D * gamma * Omega**2 * nu / (boltzmann * T)


def ripple_decay_rate(inputs, wavelength, amplitude, columns, duration):
    """Mean decay rate (1/s) of a ripple in the column model."""
    D, gamma, Omega, nu, T = inputs
    dx = wavelength / columns
    phase = 2 * np.pi * np.arange(columns) / columns

    def height_rate(_, height_nm):
        h = height_nm * nm
        step = np.roll(h, -1) - h
        length = np.hypot(dx, step)
        pull = step / length
        # derivative of surface energy with respect to atoms in a column
        mu = Omega * gamma * (np.roll(pull, 1) - pull) / dx
        current = -D * nu / (kB * T) * (np.roll(mu, -1) - mu) / length
        return -Omega * (current - np.roll(current, 1)) / dx / nm

    # Jacobian near a flat surface, used only to speed the implicit solver
    probe = 1e-3
    jacobian = np.array([height_rate(0, probe * row) / probe
                         for row in np.eye(columns)]).T
    start = amplitude / nm * np.sin(phase)
    run = solve_ivp(height_rate, (0, duration), start, method="Radau",
                    jac=jacobian, rtol=1e-7, atol=1e-8 * amplitude / nm)
    assert run.success
    final = 2 * np.mean(run.y[:, -1] * np.sin(phase)) * nm
    return np.log(amplitude / final) / duration


# Inputs of the exercise
D, gamma, Omega, nu, T = 1e-10, 1.0, 2e-29, 1e19, 1000.0
inputs = (D, gamma, Omega, nu, T)
thermal = kB * T
numerator = D * gamma * Omega**2 * nu
B = mullins(*inputs)
assert abs(B - 2.9e-29) < 0.05e-29      # the value posed, to its two digits

# Same coefficient evaluated throughout in nm, eV and s
B_nm = mullins(D / nm**2, gamma * nm**2 / eV, Omega / nm**3,
               nu * nm**2, T, kB / eV)
assert np.isclose(B_nm * nm**4, B, rtol=1e-10)

# Chemical potential: energy change per added volume equals gamma*curvature
x = np.arange(8000) / 8000
q_unit = 2 * np.pi
a_unit = 0.5 / q_unit
x0, width = 0.15, 1 / 400
bump = np.exp(-0.5 * ((x - x0) / width)**2)
bump_slope = -(x - x0) / width**2 * bump
wave_slope = a_unit * q_unit * np.cos(q_unit * x)
eps = 1e-4 * width
energy_plus = gamma * np.mean(np.hypot(1, wave_slope + eps * bump_slope))
energy_minus = gamma * np.mean(np.hypot(1, wave_slope - eps * bump_slope))
energy_per_volume = (energy_plus - energy_minus) / (2 * eps * np.mean(bump))
slope0 = a_unit * q_unit * np.cos(q_unit * x0)
curvature0 = a_unit * q_unit**2 * np.sin(q_unit * x0) / (1 + slope0**2)**1.5
assert np.isclose(energy_per_volume, gamma * curvature0, rtol=5e-3)

# Drift = D*F/(k_B*T), from a hopping master equation
# force_step is force times hop length over k_B*T


def hop_moments(right, left, duration=10.0, sites=161):
    generator = (np.diag(np.full(sites - 1, right), -1)
                 + np.diag(np.full(sites - 1, left), 1))
    generator -= np.diag(generator.sum(axis=0))
    position = np.arange(sites) - sites // 2
    prob = expm(generator * duration)[:, sites // 2]
    mean = prob @ position
    variance = prob @ position**2 - mean**2
    return mean / duration, variance / (2 * duration)


force_step = 0.02
_, free_D = hop_moments(1.0, 1.0)
rules = [(np.exp(force_step / 2), np.exp(-force_step / 2)),
         (2 / (1 + np.exp(-force_step)), 2 / (1 + np.exp(force_step)))]
for right, left in rules:
    drift, _ = hop_moments(right, left)
    assert np.isclose(drift, free_D * force_step, rtol=1e-3)

# Column model against B, including the wavelength law and changed inputs
wavelength, amplitude, thickness = 500 * nm, 5 * nm, 50 * nm
q = 2 * np.pi / wavelength
tau = 1 / (B * q**4)
rate_small = ripple_decay_rate(inputs, wavelength, 0.1 * nm, 80, 1.0)
rate_short = ripple_decay_rate(inputs, wavelength / 2, 0.1 * nm, 40, 0.06)
B_columns = rate_small / q**4
# column spacing lowers the rate by about (q*dx)^2/6: 0.1 % and 0.4 %
assert np.isclose(B_columns, B, rtol=3e-3)
assert np.isclose(rate_short / rate_small, 16, rtol=6e-3)
changed = (2e-10, 1.5, 1.3e-29, 1.4e19, 1200.0)
rate_changed = ripple_decay_rate(changed, wavelength, 0.1 * nm, 80, 1.0)
assert np.isclose(rate_changed / q**4, mullins(*changed), rtol=3e-3)

# Neglected: finite slope and size of the capillary energy
rate_large = ripple_decay_rate(inputs, wavelength, amplitude, 80, 1.0)
slope_effect = rate_large / rate_small - 1
assert abs(slope_effect) < 0.01
capillary_length = gamma * Omega / thermal
crest_ratio = capillary_length * amplitude * q**2
assert crest_ratio < 0.01

# Neglected: anisotropy, from the excess energy of a small ripple
aniso = 0.02
angle_slope = 0.01 * np.cos(2 * np.pi * x)
theta = np.arctan(angle_slope)
energy = np.mean((1 + aniso * np.cos(4 * theta)) * np.hypot(1, angle_slope))
stiffness_factor = (energy - (1 + aniso)) / (0.25 * 0.01**2)
assert np.isclose(stiffness_factor, 1 - 15 * aniso, rtol=2e-3)

# Neglected: uncertainty of site density and temperature
nu_from_volume = Omega**(-2 / 3)
activation = 1.0 * eV


def B_at(temp):
    D_temp = D * np.exp(-activation / kB * (1 / temp - 1 / T))
    return mullins(D_temp, gamma, Omega, nu, temp)


log_slope = T * (np.log(B_at(T + 0.1)) - np.log(B_at(T - 0.1))) / 0.2
assert np.isclose(log_slope, activation / thermal - 1, rtol=1e-5)
temperature_effect = B_at(T + 10) / B - 1

# Neglected: volume diffusion in a film with an impermeable bottom
D_volume = 1e-14
depth = solve_ivp(lambda y, f: [f[1], f[0]], (0, q * thickness), [1.0, 0.0],
                  rtol=1e-10, atol=1e-12)
gradient_factor = depth.y[1, -1] / depth.y[0, -1]
assert np.isclose(gradient_factor, np.tanh(q * thickness), rtol=1e-7)
volume_rate = D_volume * gamma * Omega * q**3 * gradient_factor / thermal
volume_ratio = volume_rate * tau
assert np.isclose(volume_ratio, D_volume * np.tanh(q * thickness)
                  / (D * nu * Omega * q), rtol=1e-7)

# Neglected: evaporation into vacuum
vapour_torr = 1e-5
pressure = vapour_torr * const.torr
mass_u = 100.0
mass = mass_u * const.atomic_mass
mean_outward = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                    0, np.inf)[0] * np.sqrt(thermal / mass)
evaporation_flux = pressure / thermal * mean_outward
assert np.isclose(evaporation_flux,
                  pressure / np.sqrt(2 * np.pi * mass * thermal), rtol=1e-8)
evaporation_rate = Omega * evaporation_flux * capillary_length * q**2
evaporation_ratio = evaporation_rate * tau
recession = Omega * evaporation_flux * tau

print(f"surface diffusivity D = {D:.1e} m^2/s")
print(f"surface energy gamma = {gamma:.1f} J/m^2")
print(f"atomic volume Omega = {Omega:.1e} m^3")
print(f"site density nu = {nu:.1e} 1/m^2")
print(f"temperature T = {T:.0f} K")
print(f"Boltzmann constant = {kB:.6e} J/K")
print(f"thermal energy k_B T = {thermal:.4e} J")
print(f"numerator D gamma Omega^2 nu = {numerator:.3e} J m^4/s")
print(f"Mullins coefficient B = {B:.3e} m^4/s")
print(f"B converted = {B_nm:.3e} nm^4/s")
print(f"B from column model = {B_columns:.3e} m^4/s")
print(f"short/long ripple rate, half wavelength = {rate_short/rate_small:.2f}")
print(f"ripple wavelength = {wavelength/nm:.0f} nm")
print(f"ripple amplitude = {amplitude/nm:.0f} nm")
print(f"film thickness = {thickness/nm:.0f} nm")
print(f"ripple wavenumber q = {q*nm:.5f} 1/nm")
print(f"ripple decay time tau = {tau:.3f} s")
print(f"capillary time thickness^4/B = {thickness**4/B:.3f} s")
print(f"capillary length gamma Omega/k_B T = {capillary_length/nm:.3f} nm")
print(f"crest gamma Omega curvature/k_B T = {crest_ratio:.2e}")
print(f"largest initial slope = {amplitude*q:.4f}")
print(f"finite-slope change of mean rate over 1 s = {100*slope_effect:.3f} %")
print(f"anisotropy strength chosen = {aniso:.2f}")
print(f"stiffness/mean surface energy = {stiffness_factor:.3f}")
print(f"site density Omega^(-2/3) = {nu_from_volume:.3e} 1/m^2")
print(f"change of B with that density = {100*(nu_from_volume/nu-1):.1f} %")
print(f"rough activation energy = {activation/eV:.1f} eV")
print(f"d ln B/d ln T = {log_slope:.2f}")
print(f"change of B for +10 K = {100*temperature_effect:.1f} %")
print(f"rough volume diffusivity = {D_volume:.1e} m^2/s")
print(f"volume/surface diffusion decay rate = {100*volume_ratio:.2f} %")
print(f"rough vapour pressure = {vapour_torr:.1e} Torr")
print(f"rough atomic mass = {mass_u:.0f} u")
print(f"evaporation/surface diffusion decay rate = {evaporation_ratio:.2e}")
print(f"mean recession by evaporation during tau = {recession/nm:.3f} nm")
print("all tests passed")
```

Printed output:

```
surface diffusivity D = 1.0e-10 m^2/s
surface energy gamma = 1.0 J/m^2
atomic volume Omega = 2.0e-29 m^3
site density nu = 1.0e+19 1/m^2
temperature T = 1000 K
Boltzmann constant = 1.380649e-23 J/K
thermal energy k_B T = 1.3806e-20 J
numerator D gamma Omega^2 nu = 4.000e-49 J m^4/s
Mullins coefficient B = 2.897e-29 m^4/s
B converted = 2.897e+07 nm^4/s
B from column model = 2.894e-29 m^4/s
short/long ripple rate, half wavelength = 15.95
ripple wavelength = 500 nm
ripple amplitude = 5 nm
film thickness = 50 nm
ripple wavenumber q = 0.01257 1/nm
ripple decay time tau = 1.384 s
capillary time thickness^4/B = 0.216 s
capillary length gamma Omega/k_B T = 1.449 nm
crest gamma Omega curvature/k_B T = 1.14e-03
largest initial slope = 0.0628
finite-slope change of mean rate over 1 s = -0.156 %
anisotropy strength chosen = 0.02
stiffness/mean surface energy = 0.700
site density Omega^(-2/3) = 1.357e+19 1/m^2
change of B with that density = 35.7 %
rough activation energy = 1.0 eV
d ln B/d ln T = 10.60
change of B for +10 K = 11.1 %
rough volume diffusivity = 1.0e-14 m^2/s
volume/surface diffusion decay rate = 2.22 %
rough vapour pressure = 1.0e-05 Torr
rough atomic mass = 100 u
evaporation/surface diffusion decay rate = 7.03e-05
mean recession by evaporation during tau = 0.308 nm
all tests passed
```
